\section*{The Mori–Ando Phonon Sum Rule and Its Bulk Scattering Limits}

\section{The decision that depends on the rule}

A scattering calculation for a quantum well can carry confined, barrier and interface phonons separately. A simpler model replaces them by the phonons of one bulk material. The Mori--Ando sum rule tells what such a replacement preserves. It states that the geometric form factors of all modes add up to the bulk form factor. It does not state that the squared couplings or the scattering rates add up to a bulk value, because each mode has its own strength, energy and occupation.

For the 8~nm GaAs well in AlAs treated below, at 300~K and 60~meV kinetic energy, bulk GaAs phonons give a total rate 5\% below the layered result, while bulk AlAs phonons give one 51\% above it. At 35.5~meV, just below the GaAs LO energy, both bulk choices give a golden-rule rate of about half the layered one.

\section{Model and geometric sum rule}

Material 1 fills $|z|<a=d/2$ and material 2 fills the rest. Interfaces are sharp, bulk phonons have no dispersion, and retardation is neglected. All potentials vary in the plane as $e^{i\mathbf q\cdot\mathbf r}$ with $q>0$. The electron enters through the real transition charge $\rho(z)=\psi_f(z)\psi_i(z)$.

For functions that decay at infinity define
\begin{equation}
(u,v)=\int(u'v'+q^2uv)\,dz .
\end{equation}
Let $u_\rho$ solve $-u_\rho''+q^2u_\rho=\rho$. Multiplying by $v$ and integrating by parts gives
\begin{equation}
(u_\rho,v)=\int\rho v\,dz. \label{riesz}
\end{equation}
The function $e^{-q|z-z'|}/(2q)$ satisfies the homogeneous equation away from $z'$, and its slope jumps by $-1$ there. It is therefore the Green function, and setting $v=u_\rho$ yields
\begin{equation}
(u_\rho,u_\rho)=\iint\rho(z)\frac{e^{-q|z-z'|}}{2q}\rho(z')\,dz\,dz'
\equiv I_{\rm bulk}. \label{bulk}
\end{equation}

Now split the function space. Let $v$ vanish at $z=\pm a$, and let $h$ be continuous with $h''=q^2h$ inside each region. Integrating by parts region by region,
\begin{equation}
(h,v)=\sum_{\rm regions}\left\{[h'v]-\int(h''-q^2h)v\,dz\right\}=0. \label{orth}
\end{equation}
The boundary terms vanish because $v$ does, and the integrals vanish by the equation for $h$. Any $u$ is a sum $h+v$: choose $h$ to equal $u$ at the two interfaces, and the remainder vanishes there. The functions $h$ form a two-dimensional space, spanned by an even function $h_S$ and an odd function $h_A$, which are orthogonal by parity. The functions $v$ split into those living in the layer and those living in either barrier.

If $e_j$ is an orthonormal basis adapted to this split, Parseval's identity and \eqref{riesz} give $(u_\rho,u_\rho)=\sum_j(u_\rho,e_j)^2=\sum_j(\int\rho e_j\,dz)^2$. Grouping the terms,
\begin{equation}
\boxed{I_C+I_B+I_S+I_A=I_{\rm bulk}.} \label{sum}
\end{equation}
The subscripts $C$ and $B$ denote confined and barrier modes. No dielectric constant has entered, and $\rho$ may extend into the barriers.

\subsection{Explicit form factors}

In the layer take $\sin k_n(z+a)$ with $k_n=n\pi/d$. The averages of $\sin^2$ and $\cos^2$ are both one half, so the squared norm is $(d/2)(k_n^2+q^2)$ and
\begin{equation}
I_C=\frac2d\sum_{n\ge1}\frac{c_n^2}{q^2+k_n^2},\qquad
c_n=\int_{-a}^{a}\rho\,\sin k_n(z+a)\,dz .
\end{equation}
In each barrier let $s=|z|-a\ge0$. The completeness relation $(2/\pi)\int_0^\infty \sin ks\,\sin ks'\,dk=\delta(s-s')$ gives in the same way
\begin{equation}
I_B=\frac2\pi\int_0^\infty\frac{c_L(k)^2+c_R(k)^2}{q^2+k^2}\,dk,
\end{equation}
where $c_{L,R}(k)=\int_0^\infty\rho\,\sin ks\,ds$ on the left and right.

The even interface function is $N_S\cosh qz/\cosh qa$ inside and $N_Se^{-q(|z|-a)}$ outside. The odd one is $N_A\sinh qz/\sinh qa$ inside and $N_A\,{\rm sgn}(z)e^{-q(|z|-a)}$ outside. Since $h''=q^2h$, the norm in a region equals the boundary term $[hh']$. With $t=\tanh(qd/2)$, the layer contributes $2qtN_S^2$ or $2qN_A^2/t$, and the barriers contribute $2qN_{S,A}^2$. Setting each total to one,
\begin{equation}
N_S^2=\frac1{2q(1+t)},\quad N_A^2=\frac{t}{2q(1+t)},\quad
\alpha_S=\frac{t}{1+t},\quad \alpha_A=\frac1{1+t}, \label{alpha}
\end{equation}
where $\alpha_P$ is the fraction of the norm inside the layer. The form factors are $I_P=(\int\rho h_P\,dz)^2$ for $P=S,A$.

\section{From geometry to phonon couplings}

\subsection{Lattice response}

Let $\mathbf w$ be the polar displacement scaled by the square root of the mass density, and $\mathbf E=-\nabla\phi$. The Lagrangian density in each material is
\begin{equation}
\mathcal L=\tfrac12\dot{\mathbf w}^2-\tfrac12\omega_T^2\mathbf w^2
+\gamma\,\mathbf w\cdot\mathbf E+\tfrac12\varepsilon_0\varepsilon_\infty E^2
-\rho_{\rm ext}\phi .
\end{equation}
Varying $\mathbf w$ gives $\mathbf w=\gamma\mathbf E/(\omega_T^2-\omega^2)$ at frequency $\omega$. Varying $\phi$ gives $\nabla\cdot(\varepsilon_0\varepsilon_\infty\mathbf E+\gamma\mathbf w)=\rho_{\rm ext}$. Hence $\varepsilon=\varepsilon_\infty+\gamma^2/[\varepsilon_0(\omega_T^2-\omega^2)]$. Requiring $\varepsilon(0)=\varepsilon_s$ fixes $\gamma^2=\varepsilon_0(\varepsilon_s-\varepsilon_\infty)\omega_T^2$, and the zero of $\varepsilon$ lies at $\omega_L^2=\omega_T^2\varepsilon_s/\varepsilon_\infty$. Therefore
\begin{equation}
\varepsilon(\omega)=\varepsilon_\infty\frac{\omega^2-\omega_L^2}{\omega^2-\omega_T^2},\qquad
\frac{d\varepsilon}{d\omega}=\frac{2\omega\,\varepsilon_\infty(\omega_L^2-\omega_T^2)}{(\omega^2-\omega_T^2)^2}. \label{eps}
\end{equation}

The potential $\phi$ has no time derivative in $\mathcal L$. Eliminating it leaves the electrostatic energy of the charge $\rho_{\rm ext}-\nabla\cdot(\gamma\mathbf w)$ in the background $\varepsilon_\infty$. This is a positive quadratic form, so the lattice is a set of oscillators $Q_m$ driven linearly by the electron.

\subsection{The layered Green function}

In the layered medium the potential $u$ of $\rho$ satisfies, for every $v$,
\begin{equation}
\int\varepsilon(z,\omega)(u'v'+q^2uv)\,dz=\int\rho v\,dz .
\end{equation}
The basis of the previous section diagonalizes the left side. The argument of \eqref{orth} holds region by region, so a constant factor in each region does not spoil it. The functions $h_S$ and $h_A$ stay orthogonal because $\varepsilon(z)$ is even. The diagonal elements are $\varepsilon_1$ for layer functions, $\varepsilon_2$ for barrier functions, and
\begin{equation}
\varepsilon_P(\omega)=\alpha_P\varepsilon_1(\omega)+(1-\alpha_P)\varepsilon_2(\omega)
\end{equation}
for $h_P$. Writing $u=\sum_ja_je_j$ gives $a_j=\int\rho e_j\,dz/\varepsilon_j$, and $G=\int\rho u\,dz$ becomes
\begin{equation}
G(\omega)=\frac{I_C}{\varepsilon_1}+\frac{I_B}{\varepsilon_2}
+\frac{I_S}{\varepsilon_S}+\frac{I_A}{\varepsilon_A}. \label{G}
\end{equation}

\subsection{Coupling of each mode}

Let the electron drive $Q_m$ with force constant $g_m$: $\ddot Q_m=-\omega_m^2Q_m-g_ms$, where $s$ is the source amplitude. Then $Q_m=-g_ms/(\omega_m^2-\omega^2)$, and the interaction energy $\sum_m g_mQ_m$ per unit $s$ is the lattice part of $(e^2/\varepsilon_0)G$:
\begin{equation}
\frac{e^2}{\varepsilon_0}\,[G(\infty)-G(\omega)]=\sum_m\frac{g_m^2}{\omega_m^2-\omega^2}. \label{resp}
\end{equation}
For plane waves normalized on area $A$, $Q_m=\sqrt{\hbar/2\omega_m}\,(b_{\mathbf q}+b^\dagger_{-\mathbf q})$ and the electron contributes $e^{i\mathbf q\cdot\mathbf r}/\sqrt A$. The squared one-phonon matrix element without occupation factor is thus $|M_m|^2=\hbar g_m^2/(2\omega_mA)$.

Near a zero $\omega_m$ of $\varepsilon_j$, the left side of \eqref{resp} is $-(e^2/\varepsilon_0)I_j/[\varepsilon_j'(\omega_m)(\omega-\omega_m)]$ and the right side is $-g_m^2/[2\omega_m(\omega-\omega_m)]$. Equating them,
\begin{equation}
A|M_m|^2=\frac{e^2}{\varepsilon_0}\,\Lambda_m I_j,\qquad
\Lambda_m=\frac{\hbar}{\varepsilon_j'(\omega_m)} . \label{M}
\end{equation}
For confined or barrier phonons this is the sum over the degenerate group. At a bulk zero, \eqref{eps} gives
\begin{equation}
\Lambda=\frac{\hbar(\omega_L^2-\omega_T^2)}{2\omega_L\varepsilon_\infty}
=\frac{\hbar\omega_L}{2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),
\end{equation}
using $\omega_T^2/\omega_L^2=\varepsilon_\infty/\varepsilon_s$. This is the Fröhlich strength.

The interface energies follow from $\varepsilon_P=0$. With $x=\omega^2$, multiplying out the denominators gives a quadratic equation:
\begin{equation}
\begin{split}
&\alpha_P\varepsilon_{\infty1}(x-\omega_{L1}^2)(x-\omega_{T2}^2)\\
&\quad+(1-\alpha_P)\varepsilon_{\infty2}(x-\omega_{L2}^2)(x-\omega_{T1}^2)=0.
\end{split}
\end{equation}
If $\omega_{T1}<\omega_{L1}<\omega_{T2}<\omega_{L2}$, the left side is positive at $\omega_{T1}^2$, negative at $\omega_{L1}^2$ and $\omega_{T2}^2$, and positive at $\omega_{L2}^2$. Each parity then has one branch in each material's TO--LO interval.

\section{Static rule and bulk limits}

Setting $\omega=0$ in \eqref{resp} and inserting $g_m^2=2\omega_mA|M_m|^2/\hbar$ gives the material-weighted rule
\begin{equation}
\sum_m\frac{2A|M_m|^2}{\hbar\omega_m}=\frac{e^2}{\varepsilon_0}
\Big[I_Cf(1)+I_Bf(0)+\sum_{P}I_Pf(\alpha_P)\Big], \label{static}
\end{equation}
\begin{equation}
f(\alpha)=\frac1{\varepsilon_\infty(\alpha)}-\frac1{\varepsilon_s(\alpha)},\qquad
\varepsilon_{\infty,s}(\alpha)=\alpha\varepsilon_{\infty,s1}+(1-\alpha)\varepsilon_{\infty,s2}.
\end{equation}
Let $F$ be the bracket divided by $I_{\rm bulk}$. For one material throughout, $F$ is its usual $1/\varepsilon_\infty-1/\varepsilon_s$.

The thermal fluctuation of the potential is governed by $|M_m|^2(2N_m+1)$, where $2N_m+1=\coth(\hbar\omega_m/2k_BT)$. For $k_BT\gg\hbar\omega_m$ this factor tends to $2k_BT/\hbar\omega_m$, and the fluctuation becomes $k_BT$ times \eqref{static}. The static rule is thus the classical limit of the phonon noise.

\subsection{Thin layer}

Hold the charge inside the layer and let $qd\to0$ with $\int\rho\,dz\ne0$. Then $t\to0$, $\alpha_S\to0$ and $N_S^2\to1/(2q)$, so $I_S\to(\int\rho\,dz)^2/(2q)$, which is the limit of $I_{\rm bulk}$. The confined part is smaller by a factor of order $qd$. The even interface mode takes over with $\varepsilon_S\to\varepsilon_2$, and the coupling is that of bulk material 2: the field lines lie mostly outside the layer.

An odd intersubband charge behaves differently. It has no net charge and $I_S=0$. Both $I_C$ and $I_A$ are of order $d$, so neither drops out, but $\alpha_A\to1$. Both parts then carry the strength of material 1. The field of this dipole layer runs between its two charged sheets, inside the well. Which bulk limit applies to a thin well therefore depends on the transition.

\subsection{Thick layer}

For $\rho=(2/d)\cos^2(\pi z/d)$ and $qd\gg1$, the charge at distance $s$ from an interface is about $2\pi^2s^2/d^3$. Each interface contributes $\int_0^\infty(2\pi^2s^2/d^3)e^{-qs}ds=4\pi^2/(qd)^3$ to the overlap. With $N_S^2\to1/(4q)$,
\begin{equation}
I_S\simeq\frac1{4q}\left[\frac{8\pi^2}{(qd)^3}\right]^2=\frac{16\pi^4}{q(qd)^6},\qquad
I_{\rm bulk}\simeq\frac1{q^2}\int\rho^2dz=\frac{3}{2q(qd)} .
\end{equation}
The interface share falls as $(32\pi^4/3)(qd)^{-5}$, which leaves bulk material 1. The fifth power reflects the quadratic vanishing of the charge at the interfaces. For a uniform charge $1/d$ in the layer, each interface contributes $1/(qd)$ to the overlap, so $I_S\simeq1/[q(qd)^2]$ and $I_{\rm bulk}\simeq1/[q(qd)]$; the share then falls only as $1/(qd)$, but the limit is the same. A charge bound to one interface is different: its interface share stays finite, with $\alpha_P\to1/2$.

For the $\cos^2$ charge held in the layer, at fixed $q=0.25$~nm$^{-1}$ and the materials below, $F$ is 0.0225, 0.0196, 0.0158, 0.0142 and 0.0142 for widths of 0.2, 2, 8, 40 and 200~nm. The end values are $f(0)=0.0229$ and $f(1)=0.0142$. The smallest width shows the mathematical limit; a continuum description has no meaning there.

\subsection{When the bulk values are bounds}

The shares $I_j/I_{\rm bulk}$ are nonnegative and add to one. $F$ therefore lies between $f(0)$ and $f(1)$ whenever $f$ is monotonic. Put $\Delta_\infty=\varepsilon_{\infty1}-\varepsilon_{\infty2}$ and $\Delta_s=\varepsilon_{s1}-\varepsilon_{s2}$. Then
\begin{equation}
f'(\alpha)=-\frac{\Delta_\infty}{\varepsilon_\infty(\alpha)^2}+\frac{\Delta_s}{\varepsilon_s(\alpha)^2},
\end{equation}
which vanishes when $[\varepsilon_s(\alpha)/\varepsilon_\infty(\alpha)]^2=\Delta_s/\Delta_\infty$. A ratio of two linear functions is monotonic, so for $\Delta_\infty\neq0$ a turning point exists inside $0<\alpha<1$ if and only if $\Delta_s/\Delta_\infty$ lies strictly between $(\varepsilon_{s1}/\varepsilon_{\infty1})^2$ and $(\varepsilon_{s2}/\varepsilon_{\infty2})^2$. For $\Delta_\infty=0$ there is none.

For GaAs/AlAs the ratio is 1.037 and the squared end values are 1.401 and 1.517, so the static coupling is bracketed. For a GaAs slab in vacuum the ratio is $11.9/9.9=1.20$, between 1 and 1.401, and the bracketing fails: $f$ reaches 0.046 at $\alpha=0.092$, while its ends are 0 and 0.0142. An even charge held in that slab has $F=(I_Cf(1)+I_Sf(\alpha_S))/I_{\rm bulk}$, which at this $\alpha_S$ exceeds both bulk values for any nonzero $I_S$.

\section{Golden-rule rates}

For an electron with in-plane energy $E=\hbar^2k^2/2m$ that stays in its subband, let $\sigma=+1$ for emission and $-1$ for absorption. Energy conservation reads
\begin{equation}
\mathcal F(k')=\frac{\hbar^2k'^2}{2m}-E+\sigma\hbar\omega_m(q)=0,\qquad
q^2=k^2+k'^2-2kk'\cos\theta .
\end{equation}
Replacing $\sum_{\mathbf k'}$ by $A\int k'dk'd\theta/(4\pi^2)$ and integrating the delta function over $k'$,
\begin{equation}
W_m^\sigma=\frac1{2\pi\hbar}\int_0^{2\pi}d\theta\;
A|M_m|^2\left(N_m+\frac{1+\sigma}2\right)\frac{k'}{|\mathcal F'(k')|},
\end{equation}
\begin{equation}
\mathcal F'(k')=\frac{\hbar^2k'}m+\sigma\hbar\frac{d\omega_m}{dq}\,\frac{k'-k\cos\theta}{q}.
\end{equation}
The second term of $\mathcal F'$ comes from $dq/dk'$ and enters for interface modes, whose energy depends on $q$. In the example below it changes their emission rates by only about 1\%. Thresholds and occupations enter separately for each mode, so neither \eqref{sum} nor \eqref{static} bounds $W$.

\section{An 8 nm GaAs well in AlAs}

The inputs are rough typical values: $\varepsilon_\infty=10.9$ and 8.2, $\varepsilon_s=12.9$ and 10.1, and LO energies 36.2 and 50.0~meV for GaAs and AlAs. The masses are 0.067 and 0.15 electron masses, the $\Gamma$ band offset is 1.0~eV, and the temperature is 300~K. The subbands lie at 53.6 and 217.5~meV, and 1.1\% of the ground-state probability is in the barriers.

\subsection{Form factors and strengths}

At $q=0.25$~nm$^{-1}$, where $qd=2$, the 1--1 transition has $I_{\rm bulk}=1.265$~nm. Confined modes supply 53.9\% of it and the even interface function 46.1\%. For the 2--1 transition $I_{\rm bulk}=0.295$~nm, with 49.4\% confined and 50.6\% odd interface. The barrier share is at most about $10^{-4}$ in both.

For the even parity $\alpha_S=0.432$. Its two modes lie at 34.46 and 47.81~meV with strengths $\Lambda=0.0951$ and 0.3065~meV. Their sum, 0.402~meV, differs from the linear mixture of the bulk strengths, $0.432\times0.2574+0.568\times0.5735=0.437$~meV. The static rule does hold:
\begin{align}
2\left(\frac{0.0951}{34.457}+\frac{0.3065}{47.808}\right)&=0.01834,\\
f(\alpha_S)=\frac1{9.367}-\frac1{11.31}&=0.0183 .
\end{align}
The 1--1 static coupling is $F=0.5385\times0.01422+0.4615\times0.01834=0.0161$, between the bulk values 0.0142 and 0.0229.

A harder test used a Gaussian charge centred at $z=3$~nm with standard deviation 1~nm, which overlaps all four groups. A polar lattice with 0.1~nm spacing was diagonalized directly from the Lagrangian. At each of the six coupled mode energies the lattice weight agreed with \eqref{M} to within $5.2\times10^{-5}$ of the total weight. For the same charge, the 300~K potential fluctuation is 1.21 times its classical value, so the classical limit is a fair guide but not a substitute for the occupations.

\subsection{Rates}

At 60~meV the 1--1 rates, emission plus absorption, are as follows in $10^{12}$~s$^{-1}$.

\begin{center}
\begin{tabular}{lr}
Confined & 5.40\\
Interface, lower branch & 1.82\\
Interface, upper branch & 4.11\\
Total & 11.33\\
Bulk GaAs phonons & 10.81\\
Bulk AlAs phonons & 17.13
\end{tabular}
\end{center}

Wave function, mass and initial energy are held fixed in this comparison. The digits serve to compare entries within the model; they are not a prediction of that accuracy for a real well. Bulk GaAs reproduces the total to 5\%, but interface modes cause 52\% of the scattering, and the upper branch exchanges about 48~meV per event instead of 36~meV. An energy-loss calculation needs the separate modes even where the total rate does not.

At 35.5~meV the electron cannot emit a bulk LO phonon of either material, but it can emit the lower interface phonon. The total is 3.85, against 2.08 for bulk GaAs and 1.99 for bulk AlAs. Interface emission supplies 1.88; without it 1.97 would remain, close to both bulk values. The excess is thus the open interface channel. The collision width $\hbar W$ is here about 2.5~meV, wider than the 1.7~meV between the interface and LO energies, so a real threshold would be smeared.

\subsection{Distance from a real well}

If the barriers are AlGaAs, their dielectric function has more than one polar resonance. Equation~\eqref{sum} is unaffected, and \eqref{G} holds with the new $\varepsilon_2$, but there are more interface branches and the rates above do not carry over. For AlAs barriers the main omissions estimated here are these:
\begin{itemize}
\item Nonparabolicity raises the density of states by about 14\% at the initial energy.
\item At $10^{11}$~cm$^{-2}$ the static screening wavevector is 0.027~nm$^{-1}$, against $k=0.325$~nm$^{-1}$. The long-wavelength factor for a thin sheet, $(1+0.027/0.325)^{-2}$, would lower the squared coupling at $q=k$ by about 15\%. This is an overestimate, because the finite well width and the weaker electron response at this $q$ both reduce the screening. The estimate is also static and refers to $q=k$ only: at the smallest transfers, near 0.1~nm$^{-1}$, the electron response at the phonon frequency can instead raise the squared coupling, by an amount of the same order. The net effect on the rates was not calculated. Band-edge states are 13\% filled.
\item The collision width at 60~meV is 7.5~meV, 12\% of the kinetic energy, which limits the golden rule itself.
\item One phonon absorption takes the electron to at most 164~meV, below the second subband and below the AlAs X edge, put roughly at 200~meV. The X margin is small enough to need checking for hotter electrons.
\end{itemize}
The numerical output also lists dimensionless measures of interface grading, a transverse field and retardation; their effect on the rates was not calculated.

\section{Order of implementation}

\begin{enumerate}
\item Compute $c_n$, $c_L$ and $c_R$ once per transition; they do not depend on $q$.
\item At each $q$ form $I_C$, $I_B$, $I_S$ and $I_A$, and compare their sum with the double integral \eqref{bulk}. For the two transitions and the Gaussian charge, at $q=0.05$, 0.25 and 0.8~nm$^{-1}$, the largest relative difference was $1.4\times10^{-4}$. This is discretization error. A gap that does not shrink when the grid is refined and the cutoffs in $n$ and $k$ are raised signals a missing mode or a wrong normalization.
\item Solve the quadratic for each parity, obtain $\Lambda_m$ from \eqref{M}, and verify \eqref{static}. This tests the material weights, which \eqref{sum} cannot see.
\item Use a bulk replacement for total rates only after comparing it with the layered rate at the energies that matter, including those just below the LO threshold and those between the LO energy of the well and the upper interface branch. In the second window that branch cannot yet be emitted, and in the example bulk GaAs phonons overestimate the total by about a third; the close agreement at 60~meV belongs to energies above the upper branch.
\end{enumerate}

\section*{Computed results}
\begin{verbatim}
Inputs (rough): well 8.0 nm, T 300 K, offset 1.0 eV
Masses: well 0.067, barrier 0.15 m_e
GaAs: eps_inf 10.9, eps_s 12.9, LO 36.2, TO 33.28 meV
GaAs: bulk strength 0.2574 meV, static f 0.01422
AlAs: eps_inf 8.2, eps_s 10.1, LO 50.0, TO 45.05 meV
AlAs: bulk strength 0.5735 meV, static f 0.02294
Subbands E1 53.64 meV, E2 217.48 meV
Probability in barriers, subband 1: 0.0106
Reference q 0.25 1/nm, q*d 2.00
1-1: I_bulk 1.26542 nm, sum of parts 1.26540 nm
  shares conf/barr/S/A: 0.5385 0.0000 0.4615 0.0000
2-1: I_bulk 0.29464 nm, sum of parts 0.29463 nm
  shares conf/barr/S/A: 0.4940 0.0001 0.0000 0.5058
test charge: I_bulk 1.54073 nm, sum of parts 1.54069 nm
  shares conf/barr/S/A: 0.2360 0.0037 0.5059 0.2544
Largest relative sum-rule error 1.4e-04
S: alpha 0.4323, energies 34.457, 47.808 meV
  strengths 0.0951, 0.3065 meV
A: alpha 0.5677, energies 34.843, 47.153 meV
  strengths 0.1272, 0.2334 meV
Lattice test: largest weight error / total 5.2e-05
Static rule, test charge: modes 0.026340, Poisson 0.026342 nm
Thermal noise / classical value at 300 K: 1.2132
Static coupling of 1-1 at reference q: 0.01612
Held charge, width   0.2 nm: static coupling 0.02251
Held charge, width   2.0 nm: static coupling 0.01963
Held charge, width   8.0 nm: static coupling 0.01584
Held charge, width  40.0 nm: static coupling 0.01424
Held charge, width 200.0 nm: static coupling 0.01422
Monotonic test: ratio 1.037, squared ends 1.401, 1.517
GaAs slab in vacuum: max f 0.0460 at alpha 0.092, ends 0.0000, 0.0142
Rates at 60.0 meV, emission plus absorption, in 1e12 1/s:
  confined: 5.402
  barrier: 0.000
  interface low: 1.822
  interface high: 4.109
  total 11.333, bulk GaAs 10.805, bulk AlAs 17.128
Rates at 35.5 meV in 1e12 1/s: total 3.854, bulk GaAs 2.081, AlAs 1.994
  of which interface emission 1.882
Nonparabolic rise of state density (gap 1.42 eV): 0.139
At 1e11 cm^-2: screening q 0.0271 1/nm (k = 0.325), band-edge filling 0.129
Collision width hbar*rate 7.46 meV; polaron constant 0.0714
Tunnelling factor, 5 nm AlAs: 4.1e-09
Highest energy reached 163.6 meV; AlAs X edge (rough) 200 meV; E2 217.5 meV
Subband mixing at 0.02 MV/cm: 0.0222
LO dispersion shift, n=1 (zone drop 4 meV): 0.0050 meV
Interface grading, k times one monolayer: 0.092
Retardation, light wavevector / k: 2.8e-03
\end{verbatim}
